# Oxide damage rate under a sinusoidal temperature swing

## What the answer can depend on

An oxide under constant electric field accumulates damage at a rate that rises with temperature. Let the rate follow the Arrhenius law

\[
r(T)=C\,e^{-E_a/kT},
\]

where \(E_a\) is the activation energy, \(k\) is Boltzmann's constant and \(C\) is a constant at fixed field. Let the oxide temperature be

\[
T(t)=T_0+A\sin\frac{2\pi t}{P}.
\]

Here \(A\) is the amplitude, half of the peak-to-peak swing, and \(P\) is the period. We want the ratio \(R\) of the cycle-averaged damage rate to the rate in steady operation at the same mean temperature \(T_0\).

The prefactor \(C\) cancels in this ratio. The period also drops out if the rate follows the instantaneous temperature, because a cycle average then depends on the fraction of time spent at each temperature and not on the length of the cycle. Three quantities remain, \(E_a/k\), \(T_0\) and \(A\), and all three are temperatures. A dimensionless ratio can depend on them only through two independent quotients:

\[
R=R(\theta,\varepsilon),\qquad \theta=\frac{E_a}{kT_0},\qquad \varepsilon=\frac{A}{T_0}.
\]

Symmetry restricts the form further. Replacing \(A\) by \(-A\) shifts the sine by half a period, which leaves the average over a full cycle unchanged. Thus \(R\) is even in \(\varepsilon\). Since \(R=1\) without a swing, the first correction for a small swing is in general proportional to \(\varepsilon^2\). Doubling a small amplitude then very nearly quadruples the excess damage. The exception is \(\theta=2\), where the coefficient of \(\varepsilon^2\) vanishes, as shown below.

## The estimate on the back of an envelope

Near \(T_0\), the logarithm of the rate has the slope

\[
b=\left.\frac{d\ln r}{dT}\right|_{T_0}=\frac{E_a}{kT_0^2}.
\]

If this slope were constant over the swing, the rate relative to \(r(T_0)\) would be \(e^{x\sin\varphi}\), with \(\varphi=2\pi t/P\) and \(x=bA=\theta\varepsilon\). Expanding to second order and averaging gives

\[
R\approx 1+x\langle\sin\varphi\rangle+\frac{x^2}{2}\langle\sin^2\varphi\rangle
=1+\frac{x^2}{4},
\]

because the sine averages to zero and its square to one half.

For \(E_a=0.7\) eV, \(T_0=358\) K and \(A=20\) K,

\[
\theta=22.69,\qquad \varepsilon=0.05587,\qquad x=1.268,
\]

so that \(x^2/4=0.40\). The mean damage rate rises by about 40 percent.

This estimate has two weaknesses. The expansion parameter \(x\) is not small, so higher terms may matter. The slope of \(\ln r\) is also not constant: it falls as \(1/T^2\) on heating. The next calculation includes both effects.

## The controlled derivation

**The average.** The phase \(\varphi\) advances uniformly in time, so a time average over one cycle is an average over \(\varphi\). Put \(u=\varepsilon\sin\varphi\), which makes \(T=T_0(1+u)\). The difference between the Arrhenius exponents at \(T\) and \(T_0\) is

\[
-\frac{E_a}{kT}+\frac{E_a}{kT_0}
=\theta\left(1-\frac{1}{1+u}\right)
=\frac{\theta u}{1+u}.
\]

Within the model, therefore,

\[
R=\frac{1}{2\pi}\int_0^{2\pi}
\exp\!\left(\frac{\theta u}{1+u}\right)d\varphi .
\]

**The power series.** First expand the exponential:

\[
\exp\!\left(\frac{\theta u}{1+u}\right)
=1+\sum_{k'=1}^{\infty}\frac{\theta^{k'}}{k'!}\,u^{k'}(1+u)^{-k'} .
\]

The summation index is written \(k'\) to keep it apart from Boltzmann's constant. The binomial series gives

\[
(1+u)^{-k'}=\sum_{j=0}^{\infty}(-1)^j\binom{k'+j-1}{j}u^j .
\]

A term of total power \(n\) has \(j=n-k'\), and its binomial coefficient is \(\binom{n-1}{n-k'}=\binom{n-1}{k'-1}\). Collecting equal powers, we obtain \(\sum_n c_nu^n\) with \(c_0=1\) and

\[
c_n=\sum_{k'=1}^{n}(-1)^{n-k'}\binom{n-1}{k'-1}\frac{\theta^{k'}}{k'!},
\qquad n\ge1 .
\]

The two coefficients needed below are

\[
c_2=\frac{\theta^2}{2}-\theta,
\qquad
c_4=\frac{\theta^4}{24}-\frac{\theta^3}{2}+\frac{3\theta^2}{2}-\theta .
\]

Collecting powers and averaging term by term are allowed for \(\varepsilon<1\). If every term is replaced by its absolute value, the double sum is at most \(\exp[\theta\varepsilon/(1-\varepsilon)]\), which is finite. The series thus converges absolutely and uniformly in \(\varphi\). The condition \(\varepsilon<1\) merely says that the temperature stays above absolute zero.

**The averages of the sine.** Write \(\sin\varphi=(e^{i\varphi}-e^{-i\varphi})/2i\) and expand its \(n\)th power. The terms contain \(e^{i(n-2j)\varphi}\), which averages to zero unless \(n=2j\). Odd powers have no such term, so they vanish. For \(n=2m\) the term \(j=m\) survives:

\[
\langle\sin^{2m}\varphi\rangle
=\frac{(-1)^m}{(2i)^{2m}}\binom{2m}{m}
=\frac{1}{4^m}\binom{2m}{m}.
\]

The last step uses \((2i)^{2m}=(-1)^m4^m\). The first two values are \(1/2\) and \(3/8\). Hence

\[
R=1+\frac{\varepsilon^2}{2}\,c_2+\frac{3\varepsilon^4}{8}\,c_4+\cdots .
\]

**The numbers.** The coefficients are \(c_2=234.7\) and \(c_4=5953\). With \(\varepsilon^2=0.003121\),

\[
\frac{\varepsilon^2}{2}c_2=0.3663,
\qquad
\frac{3\varepsilon^4}{8}c_4=0.0217 .
\]

With these two terms, before rounding, \(R=1.38805\). The sixth-order term adds \(0.0003\), and the eighth-order term is about \(4\times10^{-7}\). Direct numerical integration of the defining average gives \(R=1.38835\), in agreement with the series. The rise is 39 percent, which supports the rounded figure of 40 percent.

## Why the rough estimate came so close

The quadratic term can be separated into the envelope estimate and a correction:

\[
\frac{\varepsilon^2}{2}\left(\frac{\theta^2}{2}-\theta\right)
=\frac{x^2}{4}-\frac{\theta\varepsilon^2}{2}
=0.4017-0.0354 .
\]

The negative part comes from the falling slope of \(\ln r\) on heating. The quartic term, which contains both omitted effects, restores \(0.0217\). Taken to all orders, the higher terms at constant slope would add 0.042 to the envelope estimate, and the falling slope takes away 0.056. The two effects partly cancel, leaving the envelope estimate 1.3 percentage points above the full result. How closely they cancel depends on \(\theta\) and \(\varepsilon\). With the same \(E_a\) and \(T_0\) but \(A=40\) K, the envelope estimate of \(R\) is 0.23 too low.

The leading coefficient also shows when a swing does harm. Since

\[
c_2=\frac{\theta(\theta-2)}{2},
\]

a small swing raises the mean rate if \(E_a>2kT_0\) and lowers it if \(E_a<2kT_0\). Numerical averages with the same 20 K amplitude give \(R=0.9994\) at \(\theta=1.5\) and \(R=1.0010\) at \(\theta=2.5\). An activated rate is thus not convex in temperature under all conditions. Differentiating twice gives

\[
\frac{r''}{r}=\left(\frac{E_a}{kT^2}\right)^2-\frac{2E_a}{kT^3}
=\frac{E_a}{kT^3}\left(\frac{E_a}{kT}-2\right).
\]

For \(E_a=0.7\) eV, the bracket is positive throughout the swing: even at 378 K, \(E_a/kT=22.69\times358/378=21.5\). The rate curve bends upward, so a hot excursion adds more damage than an equal cold excursion saves.

The end points show the imbalance. At 378 K the rate is 3.32 times its value at \(T_0\); at 338 K it is 0.26 times that value. The hot half of the cycle does 83 percent of the damage, although it takes half of the time.

## Other temperature laws and other swings

**A rate exponential in temperature.** Suppose that the rate really were proportional to \(e^{bT}\), with \(b\) equal to the Arrhenius slope at \(T_0\). Using the same averages of the sine,

\[
R_{\exp}=\sum_{m=0}^{\infty}\frac{x^{2m}}{(2m)!}\frac{1}{4^m}\binom{2m}{m}
=\sum_{m=0}^{\infty}\frac{(x/2)^{2m}}{(m!)^2}=I_0(x),
\]

where \(I_0\) is the modified Bessel function of order zero. For the present swing \(I_0(x)=1.444\).

This is also an upper bound on the Arrhenius result. Since

\[
u-\frac{u}{1+u}=\frac{u^2}{1+u}\ge0,
\]

the Arrhenius exponent never exceeds \(\theta u=x\sin\varphi\). The difference between 1.444 and 1.388 measures how much the choice between these two laws matters when their slopes at 358 K are held equal.

**A very strong swing.** When \(x\) is large, a short interval around the hottest point dominates. Put \(\varphi=\pi/2+\delta\), so that \(\sin\varphi\approx1-\delta^2/2\). The derivative of \(\theta\varepsilon s/(1+\varepsilon s)\) with respect to \(s\), taken at \(s=1\), is \(y=x/(1+\varepsilon)^2\). The exponent near the peak is therefore \(x/(1+\varepsilon)-y\delta^2/2\). Extending the resulting Gaussian integral to infinite limits gives

\[
R\approx\frac{1}{2\pi}e^{x/(1+\varepsilon)}\sqrt{\frac{2\pi}{y}}
=\frac{e^{x/(1+\varepsilon)}}{\sqrt{2\pi y}},\qquad y\gg1 .
\]

The exponential is the peak rate relative to \(r(T_0)\), and the square root accounts for the short time spent near the peak. Here \(y=1.268/1.1149=1.137\), which does not satisfy the condition. The formula would give \(3.322/2.673=1.24\), about 10 percent below the full \(R\). The present case belongs to the range where the even power series is the better description.

**A square wave.** Let the oxide instead spend half of its time at 378 K and half at 338 K. The mean temperature and the amplitude are the same as before, but now

\[
R_{\rm square}=\frac{3.322+0.261}{2}=1.79 .
\]

The rise is about twice that of the sine, as the quadratic term suggests: the mean square of the waveform is 1 instead of \(1/2\). The square wave also gives the largest possible \(R\) for a mean of 358 K and limits of \(\pm20\) K. A convex rate curve lies below the straight chord joining its end points, and the average of that chord at mean temperature \(T_0\) is the square-wave value.

**The meaning of amplitude.** If 20 K denotes the whole peak-to-peak swing, then \(A=10\) K and \(R=1.093\). The rise is only 9 percent, close to one quarter of the earlier 39 percent. The small departure from one quarter comes from the terms beyond the quadratic one.

## From damage rate to lifetime

Assume that damage adds linearly and that a device fails when its accumulated damage reaches its own fixed threshold \(D_*\). At constant temperature the life \(t_s\) satisfies \(r(T_0)t_s=D_*\). Under cycling, the damage is a steady growth plus a periodic part:

\[
\int_0^t r(T(t'))\,dt'=R\,r(T_0)\,[t+q(t)],
\]

where \(q(t)\) has the dimension of time, period \(P\), and \(q(0)=0\). Setting this damage equal to \(D_*=r(T_0)t_s\) gives the cycled life \(t_c\):

\[
t_c=\frac{t_s}{R}-q(t_c).
\]

The magnitude of \(q\) cannot exceed its full range over one cycle, which is \(0.343P\) here. This holds for any starting phase. Dividing the steady life by \(R\) is therefore accurate when life spans many cycles.

As a test, damage was accumulated in time for a device with a steady life of 200.3 cycles. It failed after 144.19 cycles. The formula \(t_s/R\) gives 144.27 cycles, and the difference of 0.08 cycle lies within the bound.

For a daily cycle and a chosen steady life of 20 years,

\[
t_c\approx\frac{20\ \text{years}}{1.388}=14.4\ \text{years}.
\]

A rise of 39 percent in damage rate is thus a loss of 28 percent in life, since \(1-1/1.388=0.28\). If devices differ in their thresholds but share the same \(E_a\) and temperature history, every percentile of their lifetime distribution is divided by the same \(R\), apart from the fraction of a cycle.

The result can also be expressed as an equivalent steady temperature \(T_{\rm eq}\), defined by \(r(T_{\rm eq})=R\,r(T_0)\). Taking logarithms,

\[
\ln R=\frac{E_a}{k}\left(\frac1{T_0}-\frac1{T_{\rm eq}}\right),
\qquad
\frac1{T_{\rm eq}}=\frac1{T_0}-\frac{k}{E_a}\ln R .
\]

This gives \(T_{\rm eq}=363.3\) K. The swing is as harmful as raising a steady temperature by 5.3 K. For comparison, raising a steady temperature from 358 K to 359 K raises the damage rate by 6.5 percent. A projection that assumes steady operation at the peak, 378 K, would overestimate the mean rate by a factor \(3.322/1.388=2.4\) in this model.

## Comparison with a real gate oxide

Take a 10 nm thermal SiO\(_2\) gate oxide on silicon at 5 MV/cm, with 5 V across the oxide. These are rough values for a thick-oxide silicon MOS device; the field is about half of a rough breakdown field of 10 MV/cm. An activation energy of 0.7 eV is a plausible input, not a universal constant of SiO\(_2\), and the 20-year steady life is a choice. An assumption that needs care is that one activation energy holds at all fields, because the value may have been measured in an accelerated test above the operating field. As shown next, a difference of 1 MV/cm can move \(R\) from 1.39 to 1.56.

**Field dependence of the activation energy.** In a model where the field lowers the barrier linearly and leaves the prefactor \(C\) unchanged,

\[
E_a(E)=E_a(E_0)-p(E-E_0),
\]

the field acceleration at fixed temperature is \(\gamma=\partial\ln r/\partial E=p/kT\). A rough value \(\gamma=4\) per MV/cm at 358 K gives \(p=\gamma kT_0=0.123\) eV per MV/cm. If 0.7 eV was measured at 6 MV/cm, the value at 5 MV/cm is 0.823 eV, and \(R=1.56\). The activation energy must therefore refer to the operating field before it is used in the formula for \(R\).

**Uncertainty of the activation energy.** At fixed mean temperature and amplitude, \(E_a=0.6\) eV gives \(R=1.28\), while 0.8 eV gives \(R=1.53\). An uncertainty of 0.1 eV thus makes the rise anything from about 28 to 53 percent. The third digit of \(R\) is useful for checking the mathematics, but it has no value as a prediction for a device whose activation energy is known this poorly.

**Drift of the oxide field.** A fixed gate voltage does not ensure a fixed oxide field, because the voltage taken up by the silicon and the flat-band voltage can change with temperature. As an allowance for this effect, let the oxide voltage drift by 1 mV/K in either direction; the actual drift depends on the gate, the doping and the bias, and can be much smaller. Across 10 nm, this is a field drift \(s=0.001\) MV/cm per K. The exponent becomes

\[
-\frac{E_a-ps(T-T_0)}{kT}
=-\frac{E_a+psT_0}{kT}+\frac{ps}{k}.
\]

The last term is constant and cancels in \(R\). The drift therefore acts as a change of activation energy by \(psT_0=0.044\) eV. If the field rises with temperature, \(R=1.45\); if it falls at the same rate, \(R=1.34\).

**Heat flow and leakage.** With a rough thermal diffusivity \(\kappa=10^{-6}\) m\(^2\)/s, heat crosses a film of thickness \(d=10\) nm in a time of order \(d^2/\kappa=10^{-10}\) s. The film has no appreciable lag during a daily cycle. The package can still delay or reduce the swing, so \(A\) must be the amplitude at the oxide and not that of the surrounding air. For tunnelling leakage, assume a ceiling of \(10^{-6}\) A/cm\(^2\) and a rough thermal resistance of 1 K cm\(^2\)/W. At 5 V, self-heating is then at most \(5\times10^{-6}\) K, which is negligible beside the swing.

The estimate fails when damage recovers during the cold part of the cycle, when cycling itself causes mechanical damage, or when the dominant mechanism changes within the temperature range. If recovery depends on the damage already accumulated, or if cycling itself causes damage, the rate is no longer a function of the instantaneous temperature alone, and the period can enter the answer. If the dominant mechanism changes, the actual \(r(T)\) must replace the single Arrhenius law in the cycle average.

## Computed results

```
Boltzmann constant k = 8.617333e-05 eV/K
activation energy Ea = 0.70 eV
mean temperature T0 = 358.0 K, amplitude A = 20.0 K
theta = Ea/(k T0) = 22.6904 (no unit)
eps = A/T0 = 0.055866 (no unit)
x = theta*eps = 1.2676 (no unit)
coefficient c2 = 234.737 (no unit)
coefficient c4 = 5953.25 (no unit)
quadratic term = 0.36631 (no unit)
quartic term = 0.02175 (no unit)
sixth-order term = 0.000296 (no unit)
eighth-order term = 4.01e-07 (no unit)
R from quadratic and quartic terms = 1.38805
R by direct quadrature = 1.38835
rise of mean damage rate = 38.8 percent
R for Ea = 1.5 k T0: 0.999416; for 2.5 k T0: 1.000978
rate at hottest point / rate at T0 = 3.322
rate at coldest point / rate at T0 = 0.261
damage share of hot half-cycle = 83.1 percent
equivalent steady temperature = 363.25 K
equivalent temperature minus T0 = 5.25 K
R if 20 K is peak to peak = 1.0929
test: steady life = 200.3 cycles
test: simulated cycled life = 144.188 cycles
test: steady life / R = 144.272 cycles
bound on incomplete-cycle error = 0.343 cycles
oxide thickness = 10.0 nm, field = 5.0 MV/cm
oxide voltage = 5.00 V
cycle period = 1.0 day
chosen steady life = 20.0 years
life with temperature swing = 14.41 years
loss of life = 28.0 percent
R for Ea = 0.6 eV: 1.2752; for 0.8 eV: 1.5257
R for rate exponential in T, I0(x) = 1.4439
field acceleration gamma = 4.0 per MV/cm (rough)
field lowering of Ea, p = 0.1234 eV per MV/cm
Ea at use if measured 1 MV/cm higher = 0.8234 eV
R with that Ea = 1.5616
oxide voltage drift = 1.0 mV/K (rough)
oxide field drift = 0.0010 MV/cm per K
equivalent shift of Ea = 0.0442 eV
R, field rising with T: 1.4459; falling: 1.3355
thermal diffusivity = 1.0e-06 m2/s (rough)
heat diffusion time through oxide = 1.0e-10 s
assumed leakage ceiling = 1.0e-06 A/cm2
thermal resistance = 1.0 K cm2/W (rough)
self-heating at that ceiling = 5.0e-06 K
rate change for 1 K higher mean = 6.52 percent
```
